# Total Variance of a Dual-Pearson Implant Profile: a program that tests the result

```python
# Result under test: for C(x) = Q1 f1(x) + Q2 f2(x), with unit-area Pearson
# densities f1, f2 of means m1, m2 and variances v1, v2, and w = Q1/(Q1+Q2),
#   total variance = w v1 + (1-w) v2 + w (1-w) (m1-m2)^2.
# x is depth in nm, Q a dose in cm^-2, C a concentration in cm^-3.
# Each Pearson density is set by mean, standard deviation, skewness, kurtosis.
import numpy as np
from scipy.constants import physical_constants
from scipy.fft import dct, idct
from scipy.integrate import simpson
from scipy.optimize import brentq

FAR = 1.0e6  # nm, stands for infinity; the tails are negligible there


def integrate(function, lower=-FAR, upper=FAR):
    """Simpson rule in u, with x = 100 nm * sinh(u), to reach far tails."""
    u = np.linspace(np.arcsinh(lower / 100), np.arcsinh(upper / 100), 20001)
    return simpson(function(100 * np.sinh(u)) * 100 * np.cosh(u), x=u)


def moments(profile, lower=-FAR, upper=FAR):
    """Area, mean, variance, skewness and kurtosis from their definitions."""
    area = integrate(profile, lower, upper)
    mean = integrate(lambda x: x * profile(x), lower, upper) / area
    central = [integrate(lambda x: (x - mean)**n * profile(x), lower, upper)
               / area for n in (2, 3, 4)]
    variance = central[0]
    return (area, mean, variance, central[1] / variance**1.5,
            central[2] / variance**2)


def coefficients(std, skew, kurt):
    """a, b0, b2 of f' = (s-a) f / (b0 + a s + b2 s^2), s = x - mean."""
    A = 10 * kurt - 12 * skew**2 - 18
    return (-std * skew * (kurt + 3) / A,
            -std**2 * (4 * kurt - 3 * skew**2) / A,
            -(2 * kurt - 3 * skew**2 - 6) / A)


def log_shape(s, a, b0, b2):
    """Type IV closed form, shifted to zero at s = 0."""
    root = np.sqrt(4 * b0 * b2 - a**2)

    def raw(t):
        return (np.log(np.abs(b0 + a * t + b2 * t**2)) / (2 * b2)
                - (a / b2 + 2 * a) / root * np.arctan((2 * b2 * t + a) / root))
    return raw(s) - raw(0.0)


def pearson(mean, std, skew, kurt):
    """Unit-area Pearson IV density in nm^-1."""
    a, b0, b2 = coefficients(std, skew, kurt)
    assert 4 * b0 * b2 > a**2 and b2 < 0, "not of type IV"
    area = integrate(lambda s: np.exp(log_shape(s, a, b0, b2)))
    return lambda x: np.exp(log_shape(x - mean, a, b0, b2)) / area


def combined_variance(w, m1, v1, m2, v2):
    return w * v1 + (1 - w) * v2 + w * (1 - w) * (m1 - m2)**2


# Rough typical values: boron in silicon at a few tens of keV
main = (110.0, 45.0, -0.5, 4.0)
channelled = (210.0, 85.0, 0.6, 4.5)
total_dose, share = 1.0e14, 0.8
f1, f2 = pearson(*main), pearson(*channelled)


def concentration(x, w=share):
    return total_dose * 1e7 * (w * f1(x) + (1 - w) * f2(x))  # nm^-1 -> cm^-1


# Each density obeys its differential equation, has the moments it was
# built from, and peaks at the distance a from its mean
peaks, coefs = [], []
for parameters, density in ((main, f1), (channelled, f2)):
    mean, std, skew, kurt = parameters
    a, b0, b2 = coefficients(std, skew, kurt)
    s = np.linspace(-4 * std, 6 * std, 41)
    step = 0.01
    slope = (np.log(density(mean + s + step))
             - np.log(density(mean + s - step))) / (2 * step)
    assert np.allclose(slope, (s - a) / (b0 + a * s + b2 * s**2), atol=1e-7)
    found = moments(density)
    assert np.allclose(found[1:], (mean, std**2, skew, kurt), rtol=1e-6)
    fine = np.arange(mean - 2 * std, mean + 2 * std, 0.01)
    peak = fine[np.argmax(density(fine))]
    assert abs(peak - mean - a) < 0.02
    peaks.append(peak)
    coefs.append((a, b0, b2))

# Main law against quadrature, for the example and for a sweep of cases
m1, m2, v1, v2 = main[0], channelled[0], main[1]**2, channelled[1]**2
dose_q, mean_q, var_q = moments(concentration)[:3]
var_law = combined_variance(share, m1, v1, m2, v2)
assert abs(var_q / var_law - 1) < 1e-7
assert abs(mean_q - share * m1 - (1 - share) * m2) < 1e-5
worst = 0.0
for other_mean in (-50.0, 110.0, 400.0):
    other = pearson(other_mean, *channelled[1:])
    for w in (0.1, 0.5, 0.95):
        direct = moments(lambda x: w * f1(x) + (1 - w) * other(x))[2]
        law = combined_variance(w, m1, v1, other_mean, v2)
        worst = max(worst, abs(direct / law - 1))
assert worst < 1e-7

# Peak depths in place of means give a wrong variance
var_peaks = combined_variance(share, peaks[0], v1, peaks[1], v2)
assert abs(var_peaks / var_q - 1) > 0.01

# A tail with b2 = -0.4 has a finite dose but a variance that grows
# as the square root of the cutoff


def heavy(s):
    return np.exp(log_shape(s, 0.0, -4000.0, -0.4))


def heavy_second(s):
    return s**2 * heavy(s)


heavy_dose_ratio = integrate(heavy, -1e10, 1e10) / integrate(heavy, -1e8, 1e8)
heavy_var_ratio = (integrate(heavy_second, -1e10, 1e10)
                   / integrate(heavy_second, -1e8, 1e8))
assert abs(heavy_dose_ratio - 1) < 1e-6
assert abs(heavy_var_ratio / 10 - 1) < 0.01

# Cut at the wafer surface: the law holds with the cut components' moments
cut1, cut2 = moments(f1, 0.0), moments(f2, 0.0)
cut_total = moments(concentration, 0.0)
kept1, kept2 = share * cut1[0], (1 - share) * cut2[0]
cut_share = kept1 / (kept1 + kept2)
cut_law = combined_variance(cut_share, cut1[1], cut1[2], cut2[1], cut2[2])
assert abs(cut_law / cut_total[2] - 1) < 1e-7
assert abs(var_law / cut_total[2] - 1) > 1e-3

# Detection floor: only the part from the surface to the floor depth is seen
floor = 1.0e15
floor_depth = brentq(lambda x: np.log(concentration(x) / floor), 400.0, 5000.0)
var_floor = moments(concentration, 0.0, floor_depth)[2]

# Fewer channelled ions, as lattice damage would cause
damaged_share = 0.9
var_damaged = moments(lambda x: concentration(x, damaged_share))[2]

# Constant-diffusivity anneal with zero flux at both ends of the domain
diffusion_length = 30.0  # sqrt(2 D t) in nm, rough assumed value


def anneal_change(lower, upper):
    """Changes of mean and variance caused by diffusion, spacing 1 nm."""
    x = np.arange(lower + 0.5, upper, 1.0)
    before = concentration(x)
    k = np.pi * np.arange(x.size) / (upper - lower)
    after = idct(dct(before, norm="ortho")
                 * np.exp(-(k * diffusion_length)**2 / 2), norm="ortho")
    result = []
    for c in (before, after):
        mean = np.sum(x * c) / np.sum(c)
        result.append((mean, np.sum((x - mean)**2 * c) / np.sum(c)))
    return result[1][0] - result[0][0], result[1][1] - result[0][1]


free_shift, free_gain = anneal_change(-4000.0, 6000.0)
wall_shift, wall_gain = anneal_change(0.0, 6000.0)
assert abs(free_gain / diffusion_length**2 - 1) < 1e-3
assert abs(free_shift) < 1e-3
assert 0 < wall_gain < free_gain and wall_shift > 0

# Dilution at the peak: eight silicon atoms per cubic cell
lattice_cm = physical_constants["lattice parameter of silicon"][0] * 100
silicon_density = 8 / lattice_cm**3
grid = np.arange(0.0, 500.0, 0.01)
top = np.argmax(concentration(grid))
peak_concentration = concentration(grid[top])

print(f"total dose: {total_dose:.2e} cm^-2; main share w: {share:.2f}")
print(f"component doses: {share*total_dose:.2e}, "
      f"{(1-share)*total_dose:.2e} cm^-2")
for name, p, c, peak in zip(("main", "channelled"), (main, channelled),
                            coefs, peaks):
    print(f"{name}: mean {p[0]:.1f} nm, std {p[1]:.1f} nm, "
          f"skewness {p[2]:.2f}, kurtosis {p[3]:.2f}")
    print(f"{name}: a {c[0]:.3f} nm, b0 {c[1]:.1f} nm^2, b2 {c[2]:.5f}")
    print(f"{name}: 4 b0 b2 = {4*c[1]*c[2]:.1f} nm^2, "
          f"a^2 = {c[0]**2:.1f} nm^2")
    print(f"{name}: tail exponent 1/b2 {1/c[2]:.2f}; peak depth {peak:.2f} nm")
separation = share * (1 - share) * (m1 - m2)**2
print(f"component variances: {v1:.1f}, {v2:.1f} nm^2")
print(f"total mean by quadrature: {mean_q:.3f} nm")
print(f"main part w v1: {share*v1:.1f} nm^2")
print(f"channelled part (1-w) v2: {(1-share)*v2:.1f} nm^2")
print(f"difference of means: {abs(m1-m2):.1f} nm")
print(f"separation term: {separation:.1f} nm^2")
print(f"separation share of total variance: {100*separation/var_law:.1f} %")
print(f"total variance, formula: {var_law:.4f} nm^2")
print(f"total variance, quadrature: {var_q:.4f} nm^2")
print(f"total standard deviation: {np.sqrt(var_q):.2f} nm")
print(f"std without separation term: {np.sqrt(var_law-separation):.2f} nm")
print(f"largest relative error in sweep of 9 cases: {worst:.1e}")
print(f"difference of peak depths: {peaks[1]-peaks[0]:.2f} nm")
print(f"variance if peaks replace means: {var_peaks:.1f} nm^2 "
      f"({100*(var_peaks/var_q-1):+.1f} %)")
print(f"b2=-0.4 tail, cutoff x100: dose ratio {heavy_dose_ratio:.6f}, "
      f"second-moment ratio {heavy_var_ratio:.3f}")
print(f"dose outside wafer: {100*(1-cut_total[0]/dose_q):.2f} %")
print(f"cut components, means: {cut1[1]:.2f}, {cut2[1]:.2f} nm")
print(f"cut components, variances: {cut1[2]:.1f}, {cut2[2]:.1f} nm^2")
print(f"cut main share: {cut_share:.5f}")
print(f"cut variance, formula: {cut_law:.3f} nm^2")
print(f"cut variance, quadrature: {cut_total[2]:.3f} nm^2 "
      f"({100*(cut_total[2]/var_q-1):+.2f} % against uncut)")
print(f"detection floor: {floor:.1e} cm^-3, reached at {floor_depth:.1f} nm")
print(f"variance from surface to floor depth: {var_floor:.2f} nm^2 "
      f"({100*(var_floor/cut_total[2]-1):+.3f} % against cut)")
print(f"variance at main share {damaged_share:.2f}: {var_damaged:.1f} nm^2 "
      f"({100*(var_damaged/var_q-1):+.1f} %)")
print(f"assumed diffusion length sqrt(2Dt): {diffusion_length:.1f} nm; "
      f"2Dt: {diffusion_length**2:.1f} nm^2")
print(f"anneal, free: variance gain {free_gain:.2f} nm^2 "
      f"({100*free_gain/var_q:.1f} % of uncut)")
print(f"anneal, reflecting surface: variance gain {wall_gain:.2f} nm^2 "
      f"({100*wall_gain/cut_total[2]:.1f} % of cut)")
print(f"anneal, reflecting surface: mean shift {wall_shift:.3f} nm")
print(f"peak concentration: {peak_concentration:.3e} cm^-3 "
      f"at {grid[top]:.1f} nm")
print(f"silicon atom density: {silicon_density:.3e} cm^-3")
print(f"boron-to-silicon ratio at peak: "
      f"{peak_concentration/silicon_density:.2e}")
print("done: every assertion held")
```

Output:

```
total dose: 1.00e+14 cm^-2; main share w: 0.80
component doses: 8.00e+13, 2.00e+13 cm^-2
main: mean 110.0 nm, std 45.0 nm, skewness -0.50, kurtosis 4.00
main: a 8.289 nm, b0 -1625.3 nm^2, b2 -0.06579
main: 4 b0 b2 = 427.7 nm^2, a^2 = 68.7 nm^2
main: tail exponent 1/b2 -15.20; peak depth 118.29 nm
channelled: mean 210.0 nm, std 85.0 nm, skewness 0.60, kurtosis 4.50
channelled: a -16.865 nm, b0 -5390.1 nm^2, b2 -0.08466
channelled: 4 b0 b2 = 1825.2 nm^2, a^2 = 284.4 nm^2
channelled: tail exponent 1/b2 -11.81; peak depth 193.13 nm
component variances: 2025.0, 7225.0 nm^2
total mean by quadrature: 130.000 nm
main part w v1: 1620.0 nm^2
channelled part (1-w) v2: 1445.0 nm^2
difference of means: 100.0 nm
separation term: 1600.0 nm^2
separation share of total variance: 34.3 %
total variance, formula: 4665.0000 nm^2
total variance, quadrature: 4665.0000 nm^2
total standard deviation: 68.30 nm
std without separation term: 55.36 nm
largest relative error in sweep of 9 cases: 2.2e-16
difference of peak depths: 74.84 nm
variance if peaks replace means: 3961.2 nm^2 (-15.1 %)
b2=-0.4 tail, cutoff x100: dose ratio 1.000000, second-moment ratio 10.011
dose outside wafer: 1.36 %
cut components, means: 112.27, 210.77 nm
cut components, variances: 1726.1, 7061.9 nm^2
cut main share: 0.79790
cut variance, formula: 4369.040 nm^2
cut variance, quadrature: 4369.040 nm^2 (-6.34 % against uncut)
detection floor: 1.0e+15 cm^-3, reached at 659.0 nm
variance from surface to floor depth: 4343.56 nm^2 (-0.583 % against cut)
variance at main share 0.90: 3445.0 nm^2 (-26.2 %)
assumed diffusion length sqrt(2Dt): 30.0 nm; 2Dt: 900.0 nm^2
anneal, free: variance gain 900.00 nm^2 (19.3 % of uncut)
anneal, reflecting surface: variance gain 784.64 nm^2 (18.0 % of cut)
anneal, reflecting surface: mean shift 0.436 nm
peak concentration: 8.229e+18 cm^-3 at 120.2 nm
silicon atom density: 4.994e+22 cm^-3
boron-to-silicon ratio at peak: 1.65e-04
done: every assertion held
```
